# The 1/Z Expansion of Oscillator Strengths along Isoelectronic Sequences

## A case that can be seen through

Hartree atomic units are used, with a fixed point nucleus of charge \(Z\) and no relativistic terms. For absorption from an S state the oscillator strength is \(f=2\,\Delta E\,|z|^2\), where \(z\) is the dipole matrix element to the upper state with \(M_L=0\).

For one electron, lengths scale as \(1/Z\) and energies as \(Z^2\). The two powers cancel in \(f\), so 1s–2p has the same \(f\) for every \(Z\). For 2s–2p the matrix element has magnitude \(3/Z\), but \(\Delta E=0\), hence \(f=0\).

Now add a filled 1s pair. It repels 2s and 2p differently, and a repulsion energy scales as an inverse length, so \(\Delta E\simeq d_1Z\) with a constant \(d_1\). To leading order

\[
f\simeq 2\,(d_1Z)\,\frac{9}{Z^2}=\frac{18\,d_1}{Z}.
\]

The dipole shrinks as usual, but the energy no longer grows fast enough to compensate.

## Assumptions and theorem

For \(N\) electrons the absorption oscillator strength of a multiplet, in length form, is

\[
f=\frac{2}{3g}\,\Delta E\,\mathcal S,\qquad
\mathcal S=\sum_{\text{lower, upper}}\Big|\langle u|\sum_i\mathbf r_i|l\rangle\Big|^2,
\]

where \(g\) is the number of lower states and \(\Delta E=E_u-E_l\). Put \(\lambda=1/Z\) and

\[
H_0=\sum_i\Big(-\tfrac12\nabla_i^2-\frac1{\rho_i}\Big),\qquad
V=\sum_{i<j}\frac1{\rho_{ij}} .
\]

All operators act on antisymmetric \(N\)-electron states, and thresholds are those of that space (for four electrons the threshold of \(H_0\) is \(-9/8\), from \(1s^22s\)). A *complex* is the set of states of \(H_0\) with one energy \(e_0\). Assume, for both the lower and the upper state:

1. \(e_0\) lies below the ionization threshold of \(H_0\), so it is an isolated eigenvalue of finite multiplicity.
2. Within the complex, and within fixed \(L\), \(S\), parity, \(M_L\), \(M_S\), the state belongs to a simple eigenvalue \(e_1\) of \(V\).

**Theorem.** For small \(\lambda\) the scaled energy difference and line strength have convergent series

\[
\frac{\Delta E}{Z^2}=d_0+d_1\lambda+d_2\lambda^2+\dots,\qquad
Z^2\mathcal S=s_0+s_1\lambda+\dots,
\]

and therefore:

(a) If one electron changes from \(n\) to \(n'\ne n\), then \(d_0=\tfrac12(n^{-2}-n'^{-2})\neq0\) and

\[
f=\frac{2}{3g}\Big[d_0s_0+\frac{d_0s_1+d_1s_0}{Z}\Big]+O(Z^{-2}).
\]

(b) If the set of principal quantum numbers is unchanged, then \(d_0=0\) and

\[
f=\frac{2}{3g}\Big[\frac{d_1s_0}{Z}+\frac{d_1s_1+d_2s_0}{Z^2}\Big]+O(Z^{-3}).
\]

The constants \(d_0,d_1,s_0\) need only hydrogenic orbitals and the mixing that \(V\) produces inside a complex.

## Lemma 1: scaling

Set \(\mathbf r_i=\boldsymbol\rho_i/Z\). Then \(\nabla_{r}^2=Z^2\nabla_\rho^2\), \(Z/r=Z^2/\rho\) and \(1/r_{ij}=Z/\rho_{ij}\), so

\[
H=Z^2(H_0+\lambda V).
\]

Thus \(E=Z^2\varepsilon(\lambda)\), where \(\varepsilon\) is an eigenvalue of \(H_0+\lambda V\). With normalized states in the variables \(\rho\), every dipole element is \(1/Z\) times an element of \(\sum_i\boldsymbol\rho_i\). Hence \(\mathcal S=Z^{-2}s(\lambda)\), and the powers of \(Z\) cancel:

\[
f=\frac{2}{3g}\,[\varepsilon_u(\lambda)-\varepsilon_l(\lambda)]\,s(\lambda).
\]

## Lemma 2: the series exist

*Energies and states.* Coulomb potentials are bounded relative to the kinetic energy with arbitrarily small relative bound. The resolvent of \(H(\lambda)=H_0+\lambda V\) is therefore analytic in \(\lambda\) on a small contour around \(e_0\), and so is the projector

\[
P(\lambda)=\frac1{2\pi i}\oint(\zeta-H(\lambda))^{-1}d\zeta .
\]

Let \(P_0=P(0)\). Since \((H(\lambda)-e_0)P(\lambda)\) vanishes at \(\lambda=0\), the operator \(K(\lambda)=(H(\lambda)-e_0)P(\lambda)/\lambda\) is analytic. It acts within the finite-dimensional range of \(P(\lambda)\). Because \(P_0(H_0-e_0)=0\),

\[
P_0K(\lambda)=P_0VP(\lambda)\;\longrightarrow\;P_0VP_0 .
\]

By assumption 2 the eigenvalue \(e_1\) of this limit is simple in its symmetry sector. A simple eigenvalue of an analytic finite matrix is analytic, and its eigenvector can be chosen so. Then \(\varepsilon=e_0+\lambda(e_1+e_2\lambda+\dots)\).

*Dipole elements.* The operator \(X=\sum_i\rho_{i,z}\) is unbounded, so one more step is needed. Since \(e^{aX}\partial_ze^{-aX}=\partial_z-a\) for each electron,

\[
e^{aX}H(\lambda)e^{-aX}=H(\lambda)+a\sum_i\partial_{z_i}-\tfrac12Na^2 .
\]

The added terms are bounded relative to \(H_0\), again with arbitrarily small relative bound. The corresponding projector \(P(\lambda,a)\) is thus jointly analytic near \((0,0)\). For imaginary \(a\) the transformation is unitary and \(P(\lambda,a)=e^{aX}P(\lambda)e^{-aX}\). Its derivative at \(a=0\) is \([X,P(\lambda)]\), which is therefore bounded and analytic in \(\lambda\). For a function \(\varphi\) of compact support,

\[
XP(\lambda)\varphi=P(\lambda)X\varphi+[X,P(\lambda)]\varphi
\]

is analytic. Such functions are dense, so finitely many vectors \(P(\lambda)\varphi_j\) span the range of \(P(\lambda)\) near \(\lambda=0\). The eigenvector is a combination of them with analytic coefficients. Hence \(X\) acting on it is analytic, and so are the dipole elements. The other Cartesian components follow in the same way. ∎

## Lemma 3: the coefficients

Write \(\Phi=\Phi_0+\lambda\Phi_1+\lambda^2\Phi_2+\dots\) and collect powers in \((H_0+\lambda V)\Phi=\varepsilon\Phi\):

\[
(H_0-e_0)\Phi_0=0,\qquad (H_0-e_0)\Phi_1=(e_1-V)\Phi_0,
\]
\[
(H_0-e_0)\Phi_2=(e_1-V)\Phi_1+e_2\Phi_0 .
\]

Applying \(P_0\) to the first-order equation gives \(P_0V\Phi_0=e_1\Phi_0\). The state \(\Phi_0\) is found by diagonalizing \(V\) in the complex, and its mixing coefficients do not depend on \(Z\). With \(Q=1-P_0\), the rest of that equation gives

\[
Q\Phi_1=RV\Phi_0,\qquad R=Q(e_0-H_0)^{-1}Q .
\]

Take the second-order equation with \(\langle\Phi_0|\). The part \(P_0\Phi_1\) drops out because \(\Phi_0\) diagonalizes \(P_0VP_0\). There remains

\[
e_2=\langle\Phi_0|VRV|\Phi_0\rangle .
\]

Now take it with another eigenvector \(\Phi_0^{m}\) of \(P_0VP_0\), of the same symmetry and with eigenvalue \(e_1^{m}\):

\[
0=(e_1-e_1^{m})\langle\Phi_0^{m}|\Phi_1\rangle-\langle\Phi_0^{m}|VRV|\Phi_0\rangle .
\]

This fixes the first-order part inside the complex. The component along \(\Phi_0\) itself is set to zero by normalization and phase.

For real states the dipole element is \(m_0+m_1\lambda+\dots\), with

\[
m_0=\langle u_0|X|l_0\rangle,\qquad m_1=\langle u_1|X|l_0\rangle+\langle u_0|X|l_1\rangle .
\]

If the lower state is an S state, the three Cartesian components contribute equally and spin is conserved. Then \(s=3g(m_0+m_1\lambda+\dots)^2\), where \(g\) is the spin multiplicity, so \(s_0=3gm_0^2\) and \(s_1=6gm_0m_1\). ∎

**Proof of the theorem.** Insert the two series in the last formula of Lemma 1 and multiply:

\[
(d_0+d_1\lambda+d_2\lambda^2)(s_0+s_1\lambda)
=d_0s_0+(d_0s_1+d_1s_0)\lambda+\dots
\]

This is (a). If \(d_0=0\), the unknown \(s_2\) does not enter the \(\lambda^2\) term, which is \(d_1s_1+d_2s_0\). This is (b). The energy of \(H_0\) is \(-\sum_i1/(2n_i^2)\), which gives the stated values of \(d_0\). ∎

**Remark (when a leading term vanishes).** For one electron \(V=0\), so \(f=0\) when \(\Delta n=0\). In (a), \(s_0\) may vanish by a selection rule. A two-electron jump between pure configurations has \(s_0=0\), since the dipole operator changes one orbital at a time. From an S state its strength then starts as \(2d_0m_1^2/Z^2\). The program tests this power for \(1s^2\to2s2p\) singlet in a five-orbital basis. Halving \(\lambda\) from 0.001 reduces \(f\) by a factor 4.013, against the limiting value 4. In the real ion this upper state lies in the continuum, outside assumption 1, so the test concerns the finite-basis model.

## Helium-like ions: a constant limit

Take \(1s^2\to1s2p\,{}^1P\). The upper spatial function is \((1s\,2p+2p\,1s)/\sqrt2\). Each electron's dipole contributes \(\langle2p|z|1s\rangle/\sqrt2\), so \(m_0=\sqrt2\,\langle2p|z|1s\rangle\).

With \(P_{1s}=2re^{-r}\) and \(P_{2p}=r^2e^{-r/2}/(2\sqrt6)\), where \(r\) now denotes the scaled radius, the radial integral is

\[
\int_0^\infty P_{1s}\,r\,P_{2p}\,dr=\frac1{\sqrt6}\,4!\left(\frac23\right)^5=\frac{256}{81\sqrt6}.
\]

The angular factor is \(1/\sqrt3\), so \(\langle2p|z|1s\rangle^2=2^{15}/3^{10}\). With \(d_0=3/8\),

\[
f_0=2\cdot\frac38\cdot2\cdot\frac{2^{15}}{3^{10}}=\frac{2^{14}}{3^9}=0.8324 .
\]

This is twice the hydrogen value 0.4162, because either electron can be excited. Full configuration interaction (CI) in a small s,p basis gives \(f=0.726\) at \(Z=10\) and 0.823 at \(Z=100\), approaching the limit from below. The last digit is not converged: a larger s,p,d,f basis lowers these values to 0.723 and 0.822.

## Lithium-like ions: decay as 1/Z

For \(1s^22s\to1s^22p\) both states lie in the same complex, which contains one configuration of each of the two required symmetries. The outer electron repels two 1s electrons and exchanges with the one of equal spin.

Expand \(1/r_{12}=\sum_k (r_<^k/r_>^{k+1})P_k(\cos\gamma)\), with \(\gamma\) the angle between the position vectors. Let \(F^k(a,b)\) and \(G^k(a,b)\) be the integrals of \(r_<^k/r_>^{k+1}\) over \(P_a^2(r_1)P_b^2(r_2)\) and over \(P_aP_b(r_1)\,P_aP_b(r_2)\). The spherical 1s density leaves \(k=0\) in the direct term. Exchange with 2p has \(k=1\) and angular factor \((1/\sqrt3)^2=1/3\). The repulsion with the core is thus

\[
\kappa_s=2F^0(1s,2s)-G^0(1s,2s),\qquad
\kappa_p=2F^0(1s,2p)-\tfrac13G^1(1s,2p),
\]

and \(d_1=\kappa_p-\kappa_s\), because the core's own repulsion cancels.

*Direct integrals.* The potential of one 1s electron is the inner charge divided by \(r\), plus the outer part:

\[
U=\frac{1-(1+2r+2r^2)e^{-2r}}r+(1+2r)e^{-2r}
=\frac1r-\Big(1+\frac1r\Big)e^{-2r}.
\]

With \(P_{2p}^2=r^4e^{-r}/24\) and \(P_{2s}^2=\tfrac12(r^2-r^3+\tfrac14r^4)e^{-r}\), and \(\int_0^\infty r^ke^{-cr}dr=k!/c^{k+1}\),

\[
F^0(1s,2p)=\frac14-\Big(\frac1{243}+\frac1{324}\Big)=\frac{59}{243},
\]
\[
F^0(1s,2s)=\frac14-\Big(\frac1{81}+\frac1{36}\Big)=\frac{17}{81}.
\]

*Exchange integrals.* The product \(P_{1s}P_{2s}=\sqrt2\,(r^2-\tfrac12r^3)e^{-3r/2}\) is the derivative of \(\tfrac{\sqrt2}3r^3e^{-3r/2}\). The two orderings of the radii contribute equally, so

\[
G^0(1s,2s)=\frac43\int_0^\infty\Big(r^4-\frac{r^5}2\Big)e^{-3r}dr
=\frac43\Big(\frac{24}{243}-\frac{60}{729}\Big)=\frac{16}{729}.
\]

With \(P_{1s}P_{2p}=r^3e^{-3r/2}/\sqrt6\), let \(t\) be the smaller radius and integrate over the larger one first:

\[
G^1(1s,2p)=\frac13\int_0^\infty t^4\Big(\frac{2t}3+\frac49\Big)e^{-3t}dt
=\frac13\Big(\frac{80}{729}+\frac{32}{729}\Big)=\frac{112}{2187}.
\]

*Result.* Therefore

\[
d_1=2\Big(\frac{59}{243}-\frac{17}{81}\Big)-\frac{112}{6561}+\frac{16}{729}
=\frac{432-112+144}{6561}=\frac{464}{6561}=0.07072 .
\]

The dipole element, with \(P_{2s}=r(1-r/2)e^{-r/2}/\sqrt2\), is

\[
m_0=\frac1{\sqrt3}\cdot\frac1{4\sqrt3}\int_0^\infty\Big(r^4-\frac{r^5}2\Big)e^{-r}dr
=\frac{24-60}{12}=-3 .
\]

Its sign depends on the orbital phases and disappears in the square. The leading law is

\[
f=\frac{18\,d_1}{Z}+O(Z^{-2})=\frac{928}{729\,Z}+O(Z^{-2})\simeq\frac{1.273}{Z}.
\]

**Worked comparison.** The s,p basis contains the hydrogenic 1s, 2s and 2p functions, so it reproduces this coefficient. It gives \(d_2=-0.1049\) and, with the phase chosen so that \(m_0=3\), \(m_1=4.731\). The next coefficient is

\[
2(d_2m_0^2+2d_1m_0m_1)=2(-0.944+2.008)\simeq2.13 .
\]

The second-order energy lowers \(f\), but the growth of the dipole outweighs it. These second-order values, like the CI results below, carry the error of a small basis, which is incomplete radially and lacks d and higher orbitals. A radially complete basis with orbitals up to \(l=6\) gives \(d_2=-0.1204\) and \(m_1=4.940\), hence a coefficient \(2(-1.083+2.096)\simeq2.03\) in place of 2.13. The balance of the two terms is unchanged.

| Z | f, CI | one term | two terms |
|---|---|---|---|
| 3 | 0.770 | 0.424 | 0.661 |
| 6 | 0.276 | 0.212 | 0.271 |
| 10 | 0.1486 | 0.1273 | 0.1486 |
| 100 | 0.01294 | 0.01273 | 0.01294 |

Relative to CI in the same basis, one term is 45% too small at \(Z=3\) and two terms are 14% too small. The product \(Zf\) falls from 2.31 at \(Z=3\) to 1.294 at \(Z=100\), towards 1.273. In this basis two terms agree closely with CI at \(Z=10\) and at the larger \(Z\) computed. This agreement does not measure the accuracy for the ion itself, because CI and the two-term series share the error of the same small basis. A larger s,p,d,f basis moves the CI values to 0.749, 0.284 and 0.151 at \(Z=3\), 6 and 10, shifts of 2 to 3%. Against these, two terms with the coefficient 2.03 are about 13%, 6% and 2% too small.

## Beryllium-like ions: mixing survives the limit

For \(1s^22s^2\to1s^22s2p\,{}^1P\), the complex shared by both states contains two \({}^1S\) configurations, \(2s^2\) and \(2p^2\), outside the core. The angular function of \(2p^2\,{}^1S\) is \((\sqrt3/4\pi)\cos\gamma\). With \(\mu=\cos\gamma\), the mean value of \(P_2\) in it is

\[
\frac32\int_{-1}^1\mu^2\,\frac{3\mu^2-1}2\,d\mu=\frac25 .
\]

Between \(2s^2\) and \(2p^2\) only \(k=1\) contributes, with factor \(\tfrac{\sqrt3}2\int_{-1}^1\mu^2d\mu=1/\sqrt3\). Apart from the common core energy, the matrix of \(V\) is

\[
\begin{pmatrix}
2\kappa_s+F^0(2s,2s)&G^1(2s,2p)/\sqrt3\\
G^1(2s,2p)/\sqrt3&2\kappa_p+F^0(2p,2p)+\tfrac25F^2(2p,2p)
\end{pmatrix}.
\]

The upper singlet has energy \(\kappa_s+\kappa_p+F^0(2s,2p)+\tfrac13G^1(2s,2p)\). The printed integrals give the lower root amplitudes \(a=0.9743\) for \(2s^2\) and \(b=-0.2252\) for \(2p^2\), and \(d_1=0.1235\).

Both components reach the upper state \((2s\,2p_z+2p_z\,2s)/\sqrt2\). From \(2s^2\) the dipole element is \(\sqrt2\langle2p_z|z|2s\rangle\). In \(2p^2\) the \(2p_z2p_z\) term has weight \(1/\sqrt3\) and contributes the same integral, while the \(x\) and \(y\) terms give zero. Hence

\[
m_0^2=18\Big(a+\frac b{\sqrt3}\Big)^2\simeq12.83,\qquad
Zf\to2d_1m_0^2\simeq3.169 .
\]

Without mixing the limit would be 4.023. The negative \(b\) reduces the dipole by more than the larger energy splitting compensates. Increasing \(Z\) does not remove this effect: both the coupling and the energy separation inside the complex scale as \(Z\), so their ratio is fixed.

## Where the nonrelativistic limit stops

The limit \(Z\to\infty\) is taken in the nonrelativistic Hamiltonian. For one electron with \(n=2\), the leading fine-structure splitting in the Dirac energies is \(\alpha^2Z^4/32\), with \(\alpha\) the fine-structure constant. It equals the lithium-like repulsion splitting \(d_1Z\) when

\[
Z=\left(\frac{32\,d_1}{\alpha^2}\right)^{1/3}\simeq35 .
\]

This is an estimate from two leading terms. Their ratio grows as \(Z^3\) and is already about 2% at \(Z=10\). The \(1/Z\) law for \(\Delta n=0\) needs ions heavy enough for the higher repulsion terms to be small, yet well below this crossing. In the lithium-like case these demands conflict. Relative to the leading term, the second term, with its coefficient taken from the small basis, adds about \(2.13/(1.273\,Z)\simeq1.67/Z\) (about \(1.59/Z\) with the coefficient 2.03). The upper level with \(j=3/2\) carries two thirds of the line strength, so its fine-structure shift adds roughly \(\tfrac23(Z/35)^3\) to the summed \(f\). At \(Z=20\) these corrections are about 8% and 12%. In this estimate, which ignores screening of the fine structure, their sum is smallest near \(Z=14\), where it is still about 16%. Screening by the 1s pair, estimated with a model core potential, lowers the fine-structure term at \(Z=20\) to about 9% and, with the coefficient 2.03, moves the minimum to about 14% near \(Z=15\). The relativistic reduction of the line strength, about 1% at \(Z=20\), is also left out. For lighter ions the repulsion correction dominates: at \(Z=10\) it is about 17%, against less than 2% for the fine structure. At \(Z=20\) the two corrections are of comparable size, and accurate values there need both. The numerical check compares the series coefficients with diagonalization at small \(\lambda\) and the leading constants with separate quadrature.

## Computed values

```
Hydrogenic integrals at Z=1 (hartree):
  F0(1s,2s) = 17/81 = 0.20987654
  G0(1s,2s) = 16/729 = 0.02194787
  F0(1s,2p) = 59/243 = 0.24279835
  G1(1s,2p) = 112/2187 = 0.05121171
  F0(2s,2s) = 77/512 = 0.15039063
  F0(2p,2p) = 93/512 = 0.18164063
  F2(2p,2p) = 45/512 = 0.08789063
  F0(2s,2p) = 83/512 = 0.16210938
  G1(2s,2p) = 45/512 = 0.08789063
z(2s,2p)^2 at Z=1 = 9.000000 bohr^2
hydrogen f(1s-2p) = 0.416197
He-like 1s2 -> 1s2p singlet, dimensionless f:
  f0 = 0.832393, f1 = -0.9445 (s,p basis)
  Z, f(CI), f0+f1/Z:
    2 0.27063 0.36015
    5 0.60240 0.64350
   10 0.72602 0.73794
   30 0.79954 0.80091
  100 0.82283 0.82295
He Z=2 unscaled CI: f = 0.270627, E = -2.898707 hartree
Li-like 2s -> 2p:
  d1 = 0.07072093 hartree, d2 = -0.104923 hartree
  m0 = 3.000000 bohr, m1 = 4.73134 bohr
  f1 = 1.272977, f2 = 2.1266 (s,p basis)
  Z, dE(CI)/hartree, f(CI), Z*f(CI), f1/Z, f1/Z+f2/Z^2:
    3 0.06858 0.76968 2.30905 0.42433 0.66062
    4 0.14181 0.51959 2.07838 0.31824 0.45116
    6 0.28314 0.27560 1.65360 0.21216 0.27124
   10 0.57501 0.14856 1.48555 0.12730 0.14856
   20 1.29462 0.06898 1.37960 0.06365 0.06897
   50 3.42503 0.02631 1.31564 0.02546 0.02631
  100 6.96411 0.01294 1.29428 0.01273 0.01294
Li Z=3 ground energy (CI) = -7.47114 hartree
Be-like 2s2 -> 2s2p singlet:
  amplitudes 2s2: 0.974321, 2p2: -0.225165
  d1 mixed = 0.123463 hartree, unmixed = 0.111737 hartree
  f1 mixed = 3.168520, unmixed = 4.022516
Two-electron jump: f(lam)/f(lam/2) = 4.0132 at lam = 0.001
Dirac/leading fine-structure splitting at Z=5 = 1.00083
Fine structure equals d1*Z (Li-like) at Z = 34.9
```
